\section*{How Much of a Two-Dimensional Electron Gas Sits in Its Barrier?}

\section*{Question}

A two-dimensional electron gas at a semiconductor interface has a sheet density of $10^{13}\ \mathrm{cm^{-2}}$. The electron mass is 0.2 free-electron masses, the relative permittivity is 9, and the edge of the barrier lies 1.8 eV above the occupied subband. What fraction of the electrons is found inside the barrier? Can it be estimated without solving for the wave function, and how does it change with density, mass and barrier height?

\section*{Answer}

\subsection*{What is being estimated}

Let the well occupy $z>0$ and the barrier $z<0$. The normalized envelope function of the subband is $\psi(z)$, taken real, and the quantity wanted is
\begin{equation}
P=\int_{-\infty}^{0}\psi^2\,dz .
\end{equation}
This is the share of a bound state's charge that lies in the barrier. It is not a transmission probability: a bound electron in front of a thick barrier has a finite $P$ and does not leak away.

The model is a mean-field one. Electrons of mass $m$ move in the electrostatic potential of their own average charge, the interface is abrupt, and the barrier is thick and flat. The field vanishes deep in the well, which means that no depletion charge lies there. At first all electrons occupy the lowest subband and the mass is the same on both sides. These conditions are relaxed below.

If the barrier is high, $\psi$ almost vanishes at $z=0$ and rises into the well with some slope $\psi'(0)$. That slope fixes how much of the wave function enters the barrier, so it is the quantity to find first.

\subsection*{The mean force on an electron}

Let $U(z)$ be the potential energy of an electron, with $U=0$ on the well side of the interface. Let $Q(z)$ be the fraction of electrons deeper than $z$:
\begin{equation}
Q(z)=\int_z^\infty\psi^2\,dz',\qquad Q'(z)=-\psi^2(z).
\end{equation}
Since the field vanishes at large $z$, Gauss's law says that the field at $z$ comes from the charge $-enQ(z)$ per area lying beyond it. An electron is pushed by this field towards the interface, so its potential energy rises with $z$:
\begin{equation}
U'(z)=\frac{e^2n}{\varepsilon}\,Q(z),\qquad \varepsilon=9\,\varepsilon_0 .
\label{gauss}
\end{equation}
For a hard wall $Q(0)=1$, and the average slope felt by the electrons is
\begin{equation}
S=\int_0^\infty U'\psi^2\,dz
=-\frac{e^2n}{\varepsilon}\int_0^\infty QQ'\,dz
=\frac{e^2n}{2\varepsilon}\bigl[Q(0)^2-Q(\infty)^2\bigr]
=\frac{e^2n}{2\varepsilon}.
\label{S}
\end{equation}
The shape of $\psi$ has dropped out. The factor one half appears because an electron next to the interface feels the field of the whole sheet, while the deepest electron feels none.

\subsection*{From the force to the wall slope}

Multiply the Schr\"odinger equation
\begin{equation}
-\frac{\hbar^2}{2m}\psi''+(U-E)\psi=0
\end{equation}
by $2\psi'$. Because $2\psi'\psi''=(\psi'^2)'$ and $2\psi\psi'=(\psi^2)'$, this gives
\begin{equation}
-\frac{\hbar^2}{2m}(\psi'^2)'+(U-E)(\psi^2)'=0 .
\end{equation}
Integrate from $0$ to $\infty$, treating the second term by parts. At infinity $\psi$ and $\psi'$ vanish, and at the interface $U=0$, so
\begin{equation}
\frac{\hbar^2}{2m}\psi'(0)^2+E\,\psi(0)^2=\int_0^\infty U'\psi^2\,dz .
\label{balance}
\end{equation}
At a hard wall $\psi(0)=0$, and with (\ref{S})
\begin{equation}
\frac{\hbar^2}{2m}\psi'(0)^2=S .
\label{slope}
\end{equation}
The left side is the force that the wall exerts on the electron, and the right side is the mean force that presses the electron against it.

A reasonable trial function does not give this slope reliably. Take $\psi=\sqrt{b^3/2}\;z\,e^{-bz/2}$. Its kinetic energy is $\hbar^2b^2/8m$. With $x=bz$ one finds $Q=e^{-x}(1+x+x^2/2)$, and the field energy per electron is
\begin{equation}
\frac{e^2n}{2\varepsilon}\int_0^\infty Q^2\,dz
=\frac{e^2n}{2\varepsilon b}\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)
=\frac{33}{32}\,\frac{e^2n}{\varepsilon b}.
\end{equation}
Setting the derivative of the total energy with respect to $b$ to zero gives $b^3=33me^2n/(8\hbar^2\varepsilon)$. The slope of this function is
\begin{equation}
\psi'(0)^2=\frac{b^3}{2}=\frac{33}{16}\,\frac{me^2n}{\hbar^2\varepsilon},
\end{equation}
whereas (\ref{slope}) requires $\psi'(0)^2=me^2n/(\hbar^2\varepsilon)$. The energy was optimized, yet the squared slope is too large by a factor of about 2.1, and an estimate of $P$ built on it would be too large by the same factor.

\subsection*{From the wall slope to the penetration}

In a flat barrier whose edge lies $B$ above the subband,
\begin{equation}
\psi(z)=\psi(0)\,e^{\kappa z}\quad(z<0),\qquad \kappa=\frac{\sqrt{2mB}}{\hbar}.
\end{equation}
Continuity of $\psi'$ gives $\psi(0)=\psi'(0)/\kappa$. For a high barrier the slope is still close to its hard-wall value, so
\begin{equation}
P=\psi(0)^2\int_{-\infty}^0e^{2\kappa z}\,dz=\frac{\psi'(0)^2}{2\kappa^3}
\simeq\frac{1}{2\kappa^3}\,\frac{2mS}{\hbar^2}.
\end{equation}
Replacing $2m/\hbar^2$ by $\kappa^2/B$ leaves
\begin{equation}
P\simeq\frac{S}{2\kappa B}=\frac{e^2n}{4\varepsilon\kappa B}.
\label{lead}
\end{equation}
In words, $P$ is the energy $S/(2\kappa)$ that the mean slope supplies over one decay length of the density, divided by the barrier height.

\subsection*{The numbers}

The mean field is
\begin{equation}
\frac{S}{e}=\frac{(1.602\times10^{-19}\,\mathrm{C})(10^{17}\,\mathrm{m^{-2}})}
{2\times9\times8.854\times10^{-12}\,\mathrm{F/m}}
=1.005\ \mathrm{MV/cm},
\end{equation}
or $S=0.1005$ eV/nm. With $\hbar^2/2m_0=0.0381\ \mathrm{eV\,nm^2}$, where $m_0$ is the free-electron mass,
\begin{equation}
\kappa=\sqrt{\frac{0.2\times1.8}{0.0381}}\ \mathrm{nm^{-1}}=3.074\ \mathrm{nm^{-1}},
\end{equation}
and the density decays over $1/(2\kappa)=0.163$ nm. Therefore
\begin{equation}
P\simeq\frac{0.1005}{2\times3.074\times1.8}=0.0091 ,
\end{equation}
about 0.9 percent.

The squared wall slope from (\ref{slope}) is $0.2\times0.1005/0.0381=0.528\ \mathrm{nm^{-3}}$. A self-consistent solution of the Schr\"odinger and Poisson equations on a grid, with a hard wall, gives the same value to the three digits quoted. Its results are listed in the numerical output.

\subsection*{How good is the leading estimate?}

The hard-wall slope was used where the wall is not hard. The balance (\ref{balance}) still holds for a finite barrier and shows what was neglected. I allow a barrier mass $m_b$ at the same time, since it costs little. Then $\psi$ and $\psi'/m$ are continuous, $\kappa_b=\sqrt{2m_bB}/\hbar$, and the slope on the well side is $\psi'(0^+)=(m/m_b)\,\kappa_b\psi(0)$. The first term of (\ref{balance}) becomes
\begin{equation}
\frac{\hbar^2}{2m}\,\frac{m^2}{m_b^2}\,\frac{2m_bB}{\hbar^2}\,\psi(0)^2=\frac{m}{m_b}\,B\,\psi(0)^2 .
\end{equation}
On the right side $Q(0)$ is now $1-P$, so the integral in (\ref{S}) gives $S(1-P)^2$. Hence
\begin{equation}
\left(\frac{m}{m_b}B+E\right)\psi(0)^2=S(1-P)^2 .
\label{finite}
\end{equation}
With $P=\psi(0)^2/(2\kappa_b)$ this reads
\begin{equation}
P=a(1-P)^2,\qquad a=\frac{S}{2\kappa_b\,(Bm/m_b+E)} .
\end{equation}
For small $P$ one may write $(1-P)^2\simeq1-2P$, which gives
\begin{equation}
P\simeq\frac{a}{1+2a}.
\label{refined}
\end{equation}
For equal masses the main change from (\ref{lead}) is that $B$ outside the square root becomes $B+E$, the full height of the step measured from the bottom of the well. The leading estimate is therefore too high by a relative amount of about $E/B$.

The refinement needs the subband energy, which the force balance does not supply. The self-consistent solution with the 1.8 eV barrier has $E=0.332$ eV, so $E/B=0.18$ and
\begin{equation}
a=\frac{0.1005}{2\times3.074\times2.132}=0.00767,\qquad
P\simeq\frac{0.00767}{1.0153}=0.0076 .
\end{equation}
Integrating the computed density over the barrier also gives 0.76 percent; the two values were required to agree within 1 percent of each other, and they do. Within this model the leading estimate of 0.91 percent is thus about 20 percent above the self-consistent value. When $B$ is raised to 7.2 and 28.8 eV with everything else fixed, the ratio of the computed $P$ to the leading formula climbs from 0.83 to 0.95 and 0.99, as a leading-order result should.

The energy can itself be estimated from the hard-wall problem, where $E=0.394$ eV. A high barrier imposes $\psi(0)=\psi'(0)/\kappa$, which to first order in $1/\kappa$ is the condition for a hard wall displaced to $z=-1/\kappa$. The interface then sits a distance $1/\kappa$ inside the displaced well, where the potential energy has already risen by $2S/\kappa=0.065$ eV. Measured from the interface, the subband energy becomes $0.394-0.065=0.329$ eV, close to the computed 0.332 eV.

\subsection*{How it scales}

With $B$ measured from the subband, the leading formula gives
\begin{equation}
P\propto\frac{n}{\varepsilon\,m^{1/2}B^{3/2}} .
\end{equation}
The mass enters weakly because two effects oppose each other. A heavier electron has a steeper wave function at the wall, $\psi'(0)^2\propto m$, but its tail factor $1/\kappa^3$ falls as $m^{-3/2}$. These are leading-order exponents. At the example's $E/B$ the denominator is $B+E$, and $E$ falls as the mass rises, so the self-consistent $P$ varies locally as about $m^{-0.45}$ and $B^{-1.34}$.

The finite $E$ changes the density exponent, and the change depends on what is held fixed. In the hard-wall problem the kinetic energy $\hbar^2/(2mL^2)$ and the electrostatic energy $e^2nL/\varepsilon$ balance at a length $L\propto n^{-1/3}$, so the energy scales as $n^{2/3}$. Using the displaced-wall estimate with $\kappa$ held constant,
\begin{equation}
\frac{dE}{d\ln n}\simeq\frac23(0.394)-0.065\simeq0.20\ \mathrm{eV}.
\end{equation}
If $B$ is fixed, the denominator $B+E=2.13$ eV grows with density, and
\begin{equation}
\frac{d\ln a}{d\ln n}\simeq1-\frac{0.20}{2.13}\simeq0.9 .
\end{equation}
If the step height $B+E$ is fixed instead, as it is for a given pair of materials, then $B$ falls as $E$ rises. Since $\kappa\propto B^{1/2}$,
\begin{equation}
\frac{d\ln a}{d\ln n}\simeq1+\frac{0.20}{2\times1.8}\simeq1.06 .
\end{equation}
The factor $1/(1+2a)$ lowers both exponents by only 1 to 2 percent. Near the example's density, $P$ is therefore close to proportional to $n$ in either case.

The expansion fails when $E$ is no longer small compared with $B$. Equation (\ref{lead}) then overestimates $P$ badly. Once $P$ itself is not small, the charge in the barrier also bends the barrier edge, so the tail is no longer a simple exponential and a self-consistent solution is needed.

\subsection*{More than one subband, and exchange}

The assumption of a single occupied subband is not satisfied by these numbers. With two spin states the Fermi energy would be
\begin{equation}
\frac{\pi\hbar^2n}{m}=\frac{2\pi\times0.0381\times0.1}{0.2}\ \mathrm{eV}=0.12\ \mathrm{eV},
\end{equation}
while the potential computed with all electrons in the lowest subband levels off deep in the well. Integrating (\ref{gauss}) gives the height of this plateau,
\begin{equation}
U(\infty)=\frac{e^2n}{\varepsilon}\int_0^\infty Q\,dz\simeq\frac{e^2n}{\varepsilon}\,\langle z\rangle=0.201\times1.90\ \mathrm{eV}=0.38\ \mathrm{eV},
\end{equation}
where 1.90 nm is the computed mean depth of the electrons. The plateau is only 0.05 eV above the subband at 0.332 eV, so some electrons must move to higher states even at low temperature. The second level in the numerical output, 0.057 eV above the first, lies just above the plateau. It is not a bound subband, and its position is set by the 20 nm length of the grid.

The wall slope survives this. For a hard wall, (\ref{balance}) holds for each subband $i$ separately. Weight each equation with the share $f_i$ of electrons in that subband and add:
\begin{equation}
\frac{\hbar^2}{2m}\sum_i f_i\,\psi_i'(0)^2=\int_0^\infty U'\sum_i f_i\psi_i^2\,dz=S .
\end{equation}
The last step is (\ref{S}) again, with $\psi^2$ replaced by the total normalized density. For a finite barrier and equal masses, $B_i+E_i$ is the same step height for every subband, so (\ref{finite}) carries over to the total density at the interface. What differs between subbands is $\kappa_i$, and that only slightly when their spacing is small compared with $B$. At 300 K the self-consistent solution, in a well cut off at a depth of 30 nm, puts 87 percent of the electrons in the lowest subband, and with the barrier kept 1.8 eV above that subband it gives $P=0.76$ percent, unchanged at this precision.

Exchange in the local density approximation adds a potential $v=-C\rho^{1/3}$, where $\rho$ is the electron density and $C$ a constant. Its mean slope involves
\begin{equation}
\int\rho\,v'\,dz=-\frac C3\int\rho^{1/3}\rho'\,dz=-\frac C4\int(\rho^{4/3})'\,dz=0,
\end{equation}
because $\rho$ vanishes at the hard wall and deep in the well. In the hard-wall calculation this exchange lowers the subband energy by 0.05 eV and leaves the squared slope at $0.528\ \mathrm{nm^{-3}}$. At a finite barrier the density does not vanish at the interface, so there the cancellation is only approximate.

\subsection*{Beside a real interface}

The parameters are round values in the regime of a thin AlN barrier on GaN, where the conduction-band step is roughly 2 eV. A density of $10^{13}\ \mathrm{cm^{-2}}$ is at the low end for that system. For an AlGaN barrier of moderate aluminium content the step is only a few tenths of an eV, $E/B$ is not small, and the leading formula should not be used.

Four departures can be sized, each compared with the self-consistent 0.755 percent at fixed $B=1.8$ eV:
\begin{itemize}
\item A barrier mass of 0.3, a rough value, raises $P$ to 0.86 percent; the in-plane kinetic energy, ignored here, lowers the effective barrier by about 0.02 eV on average when the masses differ and would bring this to about 0.88 percent. This far below the band edge, however, a parabolic band is doubtful. A two-band model with a rough gap of 6 eV replaces the mass by $0.3\,(1-1.8/6)=0.21$, and the conduction-band part of $P$ is then 0.77 percent. In that model the tail also has a valence-band part, which carries $1.8/(6-1.8)=0.43$ times as much charge and brings the total to about 1.1 percent if the well is kept parabolic. Treating the well as two-band too, with a GaN gap of 3.4 eV, lowers the total to about 1.0 percent.
\item Polarization leaves a strong field in the barrier. A rough net interface charge of $5\times10^{13}\ \mathrm{cm^{-2}}$ gives 10 MV/cm, which raises the barrier edge away from the interface by 0.16 eV over one density decay length. This lowers $P$ to 0.66 percent.
\item A depletion charge of $N=5\times10^{11}\ \mathrm{cm^{-2}}$ adds $e^2N/\varepsilon$ to the mean slope, an increase of $2N/n=10$ percent, and $P$ becomes 0.83 percent.
\item A barrier 2 nm thick is thick enough for this purpose: at that depth the density in a flat barrier has fallen to $5\times10^{-6}$ of its interface value.
\end{itemize}
With the barrier mass held at the two-band value of 0.21, the barrier field and a temperature of 300 K together give 0.67 percent for the conduction-band part alone, about a quarter below the leading estimate. The valence-band part roughly offsets that reduction. When the field is allowed to move both band edges of the barrier, that part grows to about 0.54 of the conduction-band part, and the total is about 1.0 percent with a parabolic well and about 0.9 percent with a two-band well.

The assumption under most strain is the abrupt interface treated with an envelope function. The decay length of 0.16 nm is shorter than the distance between neighbouring aluminium planes in AlN, about 0.25 nm along the growth axis, so the model describes the tail on a scale where its own basis is weak. Its error there has not been sized, nor have those from interface roughness, image forces and correlation. The additional fields of a device under high drain bias also lie outside this estimate. For such an interface, 0.9 percent is best read as a statement that roughly one electron in a hundred is in the barrier, with even the first digit depending on details that the wall slope does not contain.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Sheet density: 1e+13 cm^-2
Mass: 0.2 electron masses
Relative permittivity: 9
Barrier above subband B: 1.8 eV
hbar^2/(2 m0): 0.0381 eV nm^2
Mean field: 1.005 MV/cm
Mean slope S: 0.1005 eV/nm
Interface field: 2.011 MV/cm
Rough GaN breakdown field (input): 3 MV/cm
Decay constant kappa: 3.074 nm^-1
Density decay length 1/(2 kappa): 0.1627 nm
Squared wall slope, force balance: 0.5277 nm^-3
Squared wall slope, solver: 0.5277 nm^-3
Same with exchange: 0.5277 nm^-3
Same at 300 K, all subbands: 0.5279 nm^-3
With depletion, force balance: 0.5805 nm^-3
With depletion, solver: 0.5805 nm^-3
Hard-wall subband energy: 0.394 eV
Exchange shift of that energy: -0.0501 eV
Leading P: 0.908 percent
Subband energy E, finite barrier: 0.3319 eV
Ratio E/B: 0.184
Refined P: 0.755 percent
Self-consistent P: 0.755 percent
Mean electron depth in well: 1.9 nm
Solver P / leading P at B = 1.8 eV: 0.8316
Solver P / leading P at B = 7.2 eV: 0.9506
Solver P / leading P at B = 28.8 eV: 0.9886
Fermi energy, one subband: 0.12 eV
Spacing to second subband: 0.0572 eV
Lowest-subband share at 300 K: 86.6 percent
P at 300 K: 0.755 percent
Barrier mass (rough input): 0.3 electron masses
P with that barrier mass: 0.863 percent
Barrier gap (rough input): 6 eV
Two-band barrier mass: 0.21 electron masses
P with two-band mass: 0.768 percent
Net interface charge (rough input): 5e+13 cm^-2
Barrier field: 10.05 MV/cm
P with barrier field: 0.655 percent
Depletion charge (input): 5e+11 cm^-2
P with depletion charge: 0.826 percent
P, two-band mass + field + 300 K: 0.668 percent
Barrier depth considered: 2 nm
Density there / at interface: 4.6e-06
\end{verbatim}
